# Coulomb cusps of the electron pair density for opposite and parallel spins: a program that tests the result

```python
# Result under test: for the direction-averaged electron pair density g(u),
#   opposite spins: g(u) = g(0) * (1 + u/a0 + ...)
#   same spin:      g(u) = C * u^2 * (1 + u/(2*a0) + ...)
# u is the electron-electron distance and a0 = hbar^2/(m e^2) in Gaussian units.
# Calculations use hartree and bohr, so a0 = 1. "Slope" means derivative at
# u = 0 divided by value at u = 0, after removing u^2 for a same-spin pair.
# Helium: s = r1+r2, t = r1-r2; trial functions are exp(-alpha*s) times all
# polynomials in s, t, u up to a total degree, with no imposed cusp.
# They are built from Laguerre polynomials in w = s-u, p = u-t, q = u+t,
# which are independent and run from zero to infinity.
import math
import numpy as np
import sympy as sp
from scipy import constants
from scipy.linalg import eigh, eigh_tridiagonal

NUCLEAR_CHARGE = 2


def value_and_slope(distance, values, degree):
    """Extrapolate a smooth function to zero distance."""
    fit = np.polynomial.Polynomial.fit(distance, values, degree)
    value = float(fit(0.0))
    return value, float(fit.deriv()(0.0)) / value


def short_distances(largest=0.4, count=9):
    angles = (np.arange(count) + 0.5) * np.pi / count
    return 0.5 * largest * (1 - np.cos(angles))


def laguerre_tables(x, degree, scale):
    """L_n(scale*x), and the derivative of L_n(scale*x)*exp(-scale*x/2)
    with the exponential divided out afterwards."""
    values = np.polynomial.laguerre.lagvander(scale * x, degree)
    derivative = np.zeros_like(values)
    derivative[:, 1:] = -np.cumsum(values[:, :-1], axis=1)
    return values, scale * (derivative - values / 2)


def exchange_product(p_table, q_table, w_table, indices, sign):
    i, j, k = indices
    return (p_table[:, i] * q_table[:, j]
            + sign * p_table[:, j] * q_table[:, i]) * w_table[:, k]


def helium_state(degree, triplet, alpha, coupling=1.0):
    """Lowest variational state; all integrals are exact Gauss quadratures."""
    sign = -1 if triplet else 1
    indices = np.array([(i, j, k)
                        for i in range(degree + 1)
                        for j in range(i + triplet, degree + 1 - i)
                        for k in range(degree + 1 - i - j)]).T
    x, weight = np.polynomial.laguerre.laggauss(degree + 3)
    w, p, q = [array.ravel() for array in np.meshgrid(
        x / (2 * alpha), x / alpha, x / alpha, indexing="ij")]
    measure = (weight[:, None, None] * weight[None, :, None]
               * weight[None, None, :]).ravel() / (4 * alpha ** 3)
    u, t = (p + q) / 2, (q - p) / 2
    s = w + u
    w_val, w_der = laguerre_tables(w, degree, 2 * alpha)
    p_val, p_der = laguerre_tables(p, degree, alpha)
    q_val, q_der = laguerre_tables(q, degree, alpha)
    psi = exchange_product(p_val, q_val, w_val, indices, sign)
    along_w = exchange_product(p_val, q_val, w_der, indices, sign)
    i, j, k = indices
    along_p = (p_der[:, i] * q_val[:, j]
               + sign * p_der[:, j] * q_val[:, i]) * w_val[:, k]
    along_q = (p_val[:, i] * q_der[:, j]
               + sign * p_val[:, j] * q_der[:, i]) * w_val[:, k]
    psi_s = along_w
    psi_t = along_q - along_p
    psi_u = along_p + along_q - along_w

    def matrix(left, factor, right):
        return left.T @ ((measure * factor)[:, None] * right)

    volume = u * (s ** 2 - t ** 2)
    overlap = matrix(psi, volume, psi)
    hamiltonian = sum(matrix(d, volume, d) for d in (psi_s, psi_t, psi_u))
    mixed = (matrix(psi_s, s * (u ** 2 - t ** 2), psi_u)
             + matrix(psi_t, t * (s ** 2 - u ** 2), psi_u))
    hamiltonian += mixed + mixed.T
    hamiltonian += matrix(psi, -4 * NUCLEAR_CHARGE * s * u
                          + coupling * (s ** 2 - t ** 2), psi)
    energies, vectors = eigh((hamiltonian + hamiltonian.T) / 2,
                             (overlap + overlap.T) / 2,
                             subset_by_index=[0, 0])
    return {"energy": float(energies[0]), "vector": vectors[:, 0],
            "indices": indices, "sign": sign, "degree": degree,
            "alpha": alpha}


LAG_X, LAG_W = np.polynomial.laguerre.laggauss(24)
LEG_X, LEG_W = np.polynomial.legendre.leggauss(16)


def intracule(u, state):
    """Pair density per unit volume of u, integrated over pair position."""
    alpha, degree = state["alpha"], state["degree"]
    w, t = [array.ravel() for array in np.meshgrid(
        LAG_X / (2 * alpha), u * LEG_X, indexing="ij")]
    weights = (LAG_W[:, None] * (u * LEG_W)[None, :]).ravel()
    psi = exchange_product(laguerre_tables(u - t, degree, alpha)[0],
                           laguerre_tables(u + t, degree, alpha)[0],
                           laguerre_tables(w, degree, 2 * alpha)[0],
                           state["indices"], state["sign"]) @ state["vector"]
    integral = np.sum(weights * ((w + u) ** 2 - t ** 2) * psi ** 2)
    return integral * math.exp(-2 * alpha * u) / (2 * alpha) / (4 * np.pi * u)


def helium_short_range(state, triplet):
    u = short_distances()
    values = np.array([intracule(x, state) / x ** (2 * triplet) for x in u])
    return value_and_slope(u, values, 8)


# Unit of the cusp slope
bohr = (4 * np.pi * constants.epsilon_0 * constants.hbar ** 2
        / (constants.m_e * constants.e ** 2))
print(f"Bohr radius a0: {bohr * 1e10:.6f} angstrom")
print(f"opposite-spin slope 1/a0: {1e-10 / bohr:.6f} 1/angstrom")
print(f"same-spin slope 1/(2 a0): {0.5e-10 / bohr:.6f} 1/angstrom")

# Two trapped electrons: numerical radial eigenstates, no cusp imposed
points, radius = 4000, 12.0
step = radius / (points + 1)
grid = step * np.arange(1, points + 1)
near = (grid > 0.05) & (grid < 0.8)
for omega in (1.0, 2.0):
    for ell in (0, 1):
        potential = (ell * (ell + 1) / grid ** 2 + 1 / grid
                     + omega ** 2 * grid ** 2 / 4)
        _, vectors = eigh_tridiagonal(
            2 / step ** 2 + potential, -np.ones(points - 1) / step ** 2,
            select="i", select_range=(0, 0))
        reduced = (vectors[:, 0] / grid ** (ell + 1)) ** 2
        reduced /= reduced[near][0]
        _, slope = value_and_slope(grid[near], reduced[near], 6)
        # Allows for the finite grid and extrapolation to zero distance.
        assert abs(slope - 1 / (ell + 1)) < 5e-3
        print(f"trap omega={omega:.1f} hartree/hbar, l={ell}: "
              f"slope {slope:.5f} 1/bohr")

# Closed-form trap states, tested in the full relative equation
x = sp.symbols("x", positive=True)
for ell in (0, 1):
    frequency = sp.Rational(1, 2 * (ell + 1))
    wave = (x ** ell * (1 + x / (2 * (ell + 1)))
            * sp.exp(-frequency * x ** 2 / 4))
    relative_energy = frequency * (ell + sp.Rational(5, 2))
    residual = (-sp.diff(wave, x, 2) - 2 * sp.diff(wave, x) / x
                + (sp.Integer(ell * (ell + 1)) / x ** 2 + 1 / x
                   + frequency ** 2 * x ** 2 / 4 - relative_energy) * wave)
    assert sp.simplify(residual / wave) == 0
    print(f"closed trap state l={ell}: omega {float(frequency):.3f} "
          f"hartree/hbar, relative energy {float(relative_energy):.3f} hartree")

# Fixed first electron: outward and inward slopes differ, but the average over
# all directions follows the law, provided this electron is not at a nucleus
reference_position = 1.0
print(f"fixed electron distance from trap centre: {reference_position:.1f} bohr")
for ell in (0, 1):
    frequency = 1 / (2 * (ell + 1))

    def directional_density(u, cosine):
        second_squared = (reference_position ** 2 + u ** 2
                          + 2 * reference_position * u * cosine)
        return (np.exp(-frequency * (reference_position ** 2 + second_squared))
                * (1 + u / (2 * (ell + 1))) ** 2 * cosine ** (2 * ell))

    u = short_distances()
    _, outward = value_and_slope(u, directional_density(u, 1.0), 8)
    _, inward = value_and_slope(u, directional_density(u, -1.0), 8)
    average = np.array([0.5 * np.sum(LEG_W * directional_density(v, LEG_X))
                        for v in u])
    _, averaged = value_and_slope(u, average, 8)
    assert abs(averaged - 1 / (ell + 1)) < 1e-5
    assert abs(outward - inward) > 0.5
    print(f"fixed electron, l={ell}: outward {outward:.4f}, inward "
          f"{inward:.4f}, average {averaged:.4f} 1/bohr")

# Helium: singlet gives an opposite-spin pair, triplet M_S=1 a same-spin pair
best_alpha = {}
for triplet, label, exponents in (
        (0, "singlet", (1.6, 1.8, 2.0, 2.2, 2.4)),
        (1, "triplet", (0.9, 1.1, 1.3, 1.5, 1.7))):
    trials = [helium_state(8, triplet, alpha) for alpha in exponents]
    alpha = min(trials, key=lambda state: state["energy"])["alpha"]
    best_alpha[label] = alpha
    print(f"He {label}: alpha {alpha:.1f} 1/bohr")
    previous_energy = math.inf
    for degree in (6, 10, 14):
        final = helium_state(degree, triplet, alpha)
        value, slope = helium_short_range(final, triplet)
        print(f"He {label} degree {degree}, {len(final['vector'])} functions: "
              f"energy {final['energy']:.7f} hartree, slope {slope:.5f} 1/bohr")
        assert final["energy"] <= previous_energy + 1e-8
        previous_energy = final["energy"]
    expected = 1 / (1 + triplet)
    # The finite variational basis satisfies the cusp only approximately.
    assert abs(slope - expected) < (0.04 if triplet else 0.02)
    nodes, weights = np.polynomial.legendre.leggauss(100)
    span = 40.0 if triplet else 16.0
    distances = 0.5 * span * (nodes + 1)
    norm = sum(0.5 * span * w * 4 * np.pi * d ** 2 * intracule(d, final)
               for d, w in zip(distances, weights))
    assert abs(norm - 1) < 1e-5
    name, unit = (("C", "bohr^-5") if triplet else ("g(0)", "bohr^-3"))
    print(f"He {label} {name}: {value:.5g} {unit}; norm {norm:.6f}")
    for distance in (0.1, 0.5, 1.0):
        density = intracule(distance, final)
        law = value * distance ** (2 * triplet) * (1 + expected * distance)
        print(f"He {label} u={distance:.1f} bohr: density {density:.5g}, "
              f"short-range law {law:.5g} bohr^-3")
        if distance == 0.1:
            assert abs(density / law - 1) < 0.05

# Changing only the electron repulsion changes the singlet cusp in proportion
for coupling in (0.0, 0.5):
    state = helium_state(10, 0, best_alpha["singlet"], coupling)
    _, slope = helium_short_range(state, 0)
    print(f"He singlet, repulsion factor {coupling:.1f}: "
          f"slope {slope:.5f} 1/bohr")
    assert abs(slope - coupling) < 0.03

print("verified")
```

Output:

```
Bohr radius a0: 0.529177 angstrom
opposite-spin slope 1/a0: 1.889726 1/angstrom
same-spin slope 1/(2 a0): 0.944863 1/angstrom
trap omega=1.0 hartree/hbar, l=0: slope 1.00012 1/bohr
trap omega=1.0 hartree/hbar, l=1: slope 0.50007 1/bohr
trap omega=2.0 hartree/hbar, l=0: slope 0.99926 1/bohr
trap omega=2.0 hartree/hbar, l=1: slope 0.49923 1/bohr
closed trap state l=0: omega 0.500 hartree/hbar, relative energy 1.250 hartree
closed trap state l=1: omega 0.250 hartree/hbar, relative energy 0.875 hartree
fixed electron distance from trap centre: 1.0 bohr
fixed electron, l=0: outward 0.0000, inward 2.0000, average 1.0000 1/bohr
fixed electron, l=1: outward 0.0000, inward 1.0000, average 0.5000 1/bohr
He singlet: alpha 2.4 1/bohr
He singlet degree 6, 50 functions: energy -2.9037228 hartree, slope 0.98059 1/bohr
He singlet degree 10, 161 functions: energy -2.9037244 hartree, slope 0.99415 1/bohr
He singlet degree 14, 372 functions: energy -2.9037244 hartree, slope 0.99755 1/bohr
He singlet g(0): 0.10635 bohr^-3; norm 1.000000
He singlet u=0.1 bohr: density 0.11422, short-range law 0.11699 bohr^-3
He singlet u=0.5 bohr: density 0.09895, short-range law 0.15953 bohr^-3
He singlet u=1.0 bohr: density 0.049133, short-range law 0.21271 bohr^-3
He triplet: alpha 1.1 1/bohr
He triplet degree 6, 34 functions: energy -2.1745729 hartree, slope 0.51343 1/bohr
He triplet degree 10, 125 functions: energy -2.1752289 hartree, slope 0.49646 1/bohr
He triplet degree 14, 308 functions: energy -2.1752294 hartree, slope 0.49831 1/bohr
He triplet C: 0.00074551 bohr^-5; norm 1.000000
He triplet u=0.1 bohr: density 7.8122e-06, short-range law 7.8279e-06 bohr^-3
He triplet u=0.5 bohr: density 0.00022041, short-range law 0.00023297 bohr^-3
He triplet u=1.0 bohr: density 0.00086648, short-range law 0.0011183 bohr^-3
He singlet, repulsion factor 0.0: slope 0.00000 1/bohr
He singlet, repulsion factor 0.5: slope 0.49658 1/bohr
verified
```
